# Epstein-Plesset dissolution of a rinse-water bubble and its moving surface: test program

```python
"""Dissolution of a gas bubble: Epstein-Plesset rate and boundary motion.

Result under test (R radius, D diffusivity, L solubility ratio, f saturation,
g surface tension, p ambient pressure, t time):
 dR/dt = -D L (1-f+2g/(pR))/(1+4g/(3pR)) * (1/R + 1/sqrt(pi D t)).
It uses the gradient at a sphere of fixed radius. For g=0, e=L(1-f)<<1 and
T0=R0^2/(2De), the true lifetime is T0(1-sqrt(2e/pi)) to order sqrt(e),
whereas the rate above gives T0(1-sqrt(pi e/2)).
The reference is the full diffusion problem on shells moving with the liquid.
Scaled units: length R0, time R0^2/D, b=2g/(p R0).
Dissolved gas is scaled by its saturation value at ambient pressure.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.sparse import lil_matrix

END_SQUARE = 0.003  # stop at this R^2, then add the short remaining time


def dissolve(solubility, saturation=0.0, b=0.0, flow=True, t_end=None):
    """Solve the moving-boundary problem; zero solubility freezes the radius."""
    cells = 240
    if solubility > 0:
        time_scale = 1 / (2 * solubility * (1 - saturation))
        t_end = 3 * time_scale
    else:
        time_scale = t_end
    outer = 1 + 8 * np.sqrt(time_scale)
    faces = np.concatenate(([0.0], np.geomspace(1e-4, outer**3 / 3, cells)))
    widths = np.diff(faces)
    centres = (faces[1:] + faces[:-1]) / 2

    def surface_state(state):
        radius = np.sqrt(max(state[-1], 1e-8))
        excess = 1 - saturation + b / radius
        first = (radius**3 + 3 * centres[0])**(1 / 3)
        outflow = (excess - state[0]) / (1 / radius - 1 / first)
        square_rate = (-2 * solubility * outflow
                       / (radius * (1 + 2 * b / (3 * radius))))
        return radius, excess, outflow, square_rate

    def rhs(_time, state):
        radius, excess, _, square_rate = surface_state(state)
        r = np.concatenate(([radius], (radius**3 + 3 * centres)**(1 / 3)))
        values = np.concatenate(([excess], state[:-1]))
        outflow = np.zeros(cells + 1)
        outflow[:-1] = (values[:-1] - values[1:]) / (1 / r[:-1] - 1 / r[1:])
        change = (outflow[:-1] - outflow[1:]) / widths
        if not flow:
            # The shells still move, so add the slip past liquid at rest.
            shell_speed = radius * square_rate / (2 * r[1:]**2)
            change = change + shell_speed * np.gradient(values, r)[1:]
        return np.concatenate((change, [square_rate]))

    pattern = lil_matrix((cells + 1, cells + 1))
    for i in range(cells):
        for j in range(max(0, i - 1), min(cells, i + 2)):
            pattern[i, j] = 1
        pattern[i, 0] = 1
        pattern[i, cells] = 1
    pattern[cells, 0] = 1
    pattern[cells, cells] = 1

    def finished(_time, state):
        return state[-1] - END_SQUARE
    finished.terminal = True

    start = np.zeros(cells + 1)
    start[-1] = 1.0
    run = solve_ivp(rhs, (0, t_end), start, method="BDF", rtol=1e-6,
                    atol=1e-9, jac_sparsity=pattern.tocsc(),
                    events=finished, max_step=time_scale / 100)
    assert run.success
    factors = []
    for state in run.y.T:
        radius, excess, outflow, _ = surface_state(state)
        factors.append(outflow / (radius * excess))
    lifetime = np.inf
    if solubility > 0:
        assert run.status == 1
        late_rate = surface_state(run.y[:, -2])[3]
        lifetime = run.t[-1] - run.y[-1, -1] / late_rate
    final_radius = np.sqrt(run.y[-1, -1])
    gas = (final_radius**3 + b * final_radius**2) / 3
    gas += solubility * np.dot(widths, run.y[:-1, -1])
    imbalance = gas / ((1 + b) / 3) - 1
    return dict(t=run.t, square=run.y[-1], factor=np.array(factors),
                life=lifetime, imbalance=imbalance)


def rate_strength(radius, solubility, saturation, b):
    return (solubility * (1 - saturation + b / radius)
            / (1 + 2 * b / (3 * radius)))


def fixed_sphere_law(solubility, saturation=0.0, b=0.0, transient=True):
    """Integrate the Epstein-Plesset rate using root time as variable."""
    switch = 1.0 if transient else 0.0

    def rhs(root_time, state):
        radius = np.sqrt(max(state[0], 1e-8))
        strength = rate_strength(radius, solubility, saturation, b)
        return [-4 * strength
                * (root_time + switch * radius / np.sqrt(np.pi))]

    def finished(_root_time, state):
        return state[0] - END_SQUARE
    finished.terminal = True
    limit = np.sqrt(3 / (2 * solubility * (1 - saturation)))
    run = solve_ivp(rhs, (0, limit), [1.0], rtol=1e-9, atol=1e-11,
                    events=finished, dense_output=True)
    assert run.status == 1
    root_time = run.t[-1]
    late_rate = rhs(root_time, run.y[:, -1])[0] / (2 * root_time)
    return root_time**2 - run.y[0, -1] / late_rate, run.sol


# Fixed sphere: numerical surface gradient against the transient formula.
frozen = dissolve(0.0, t_end=20.0)
print("Fixed sphere: t D/R0^2, gradient ratio numerical, formula")
for time in (0.1, 1.0, 10.0):
    numerical = np.interp(time, frozen["t"], frozen["factor"])
    formula = 1 + 1 / np.sqrt(np.pi * time)
    assert abs(numerical / formula - 1) < 0.01
    print(f"  {time:5.1f} {numerical:.4f} {formula:.4f}")

# Lifetime coefficients (1-T/T0)/sqrt(e), from two separate calculations.
moving_coefficient = np.sqrt(2 / np.pi)
fixed_coefficient = np.sqrt(np.pi / 2)
print("Small-e limits of (1-T/T0)/sqrt(e):")
print(f"  moving {moving_coefficient:.4f}, E-P {fixed_coefficient:.4f}")
print("e, computed coefficient: moving boundary, E-P")
runs = {}
for small in (1e-2, 1e-3, 1e-4):
    runs[small] = dissolve(small)
    fixed_life, _ = fixed_sphere_law(small)
    scale = 1 / (2 * small)
    moving_value = (1 - runs[small]["life"] / scale) / np.sqrt(small)
    fixed_value = (1 - fixed_life / scale) / np.sqrt(small)
    print(f"  {small:.0e} {moving_value:.4f} {fixed_value:.4f}")
    # The next term is of order e, possibly times a logarithm.
    assert abs(moving_value - moving_coefficient) < 5 * np.sqrt(small)
    assert abs(fixed_value - fixed_coefficient) < 5 * np.sqrt(small)


def memory_shape(tau):
    return 1 / np.sqrt(tau) - np.arctanh(np.sqrt(tau))


# Time-resolved memory effect in the full problem.
small = 1e-4
print("e=1e-4: t/T0, transient part x 1000: full, memory law, E-P")
for tau in (0.3, 0.6, 0.8):
    full = np.interp(tau / (2 * small), runs[small]["t"],
                     runs[small]["factor"]) - 1
    law = np.sqrt(2 * small / np.pi) * memory_shape(tau)
    fixed = np.sqrt(2 * small / np.pi) * np.sqrt((1 - tau) / tau)
    assert abs(full - law) < 5e-4  # omitted terms are of order e
    print(f"  {tau:.1f} {1e3*full:.2f} {1e3*law:.2f} {1e3*fixed:.2f}")
moving_integral = quad(memory_shape, 0, 1)[0]
fixed_integral = quad(lambda x: np.sqrt((1 - x) / x), 0, 1)[0]
assert abs(moving_integral - 1) < 1e-6
assert abs(fixed_integral - np.pi / 2) < 1e-6
sign_change = brentq(memory_shape, 0.1, 0.99)
print(f"Small-e memory law changes sign at t/T0 = {sign_change:.4f}")

# Liquid flow switched off while the surface still moves.
small = 1e-3
still = dissolve(small, flow=False)
flow_coefficient = 2 * (still["life"] - runs[small]["life"])
print(f"Flow shortening/(e T0), e=1e-3: {flow_coefficient:.3f}")
assert abs(flow_coefficient - 0.5) < 0.1

# Rough typical values for a nitrogen microbubble in rinse water.
radius0 = 5e-6
diffusivity = 2.0e-9
solubility = 0.016
saturation = 0.2
tension = 0.072
pressure = const.atm
temperature = 298.15
b = 2 * tension / (pressure * radius0)
unit_time = radius0**2 / diffusivity
gas_density = (pressure + 2 * tension / radius0) / (const.k * temperature)
print(f"Initial radius {radius0*1e6:.1f} um")
print(f"Diffusivity {diffusivity*1e12:.0f} um2/s")
print(f"Solubility ratio {solubility:.3f}, saturation {saturation:.2f}")
print(f"Surface tension {tension*1e3:.0f} mN/m, T {temperature:.2f} K")
print(f"Ambient pressure {pressure/1e3:.3f} kPa")
print(f"Initial Laplace pressure {b*pressure/1e3:.2f} kPa")
print(f"Initial gas density {gas_density*1e-18:.3e} per um3")
print(f"Diffusion time R0^2/D {unit_time:.4f} s")

full = dissolve(solubility, saturation, b)
no_flow = dissolve(solubility, saturation, b, flow=False)
ep_life, ep_path = fixed_sphere_law(solubility, saturation, b)
steady_life, _ = fixed_sphere_law(solubility, saturation, b, False)
assert abs(full["imbalance"]) < 1e-3
print(f"Gas balance error {full['imbalance']:.1e}")

sample_time = 0.1
scaled_time = sample_time / unit_time
ep_radius = np.sqrt(ep_path(np.sqrt(scaled_time))[0])
full_radius = np.sqrt(np.interp(scaled_time, full["t"], full["square"]))
speed = diffusivity / radius0 * 1e6
ep_strength = rate_strength(ep_radius, solubility, saturation, b)
steady_part = -ep_strength / ep_radius * speed
transient_part = -ep_strength / np.sqrt(np.pi * scaled_time) * speed
full_factor = np.interp(scaled_time, full["t"], full["factor"])
full_rate = (-rate_strength(full_radius, solubility, saturation, b)
             * full_factor / full_radius * speed)
print(f"At {sample_time:.1f} s: E-P radius {ep_radius*radius0*1e6:.3f} um")
print(f"  E-P stationary part of dR/dt {steady_part:.3f} um/s")
print(f"  E-P transient part of dR/dt {transient_part:.3f} um/s")
print(f"  E-P total dR/dt {steady_part+transient_part:.3f} um/s")
print(f"  full radius {full_radius*radius0*1e6:.3f} um")
print(f"  full dR/dt {full_rate:.3f} um/s")

atomic_time = const.physical_constants["atomic unit of time"][0]
print(f"Lifetime, stationary law {steady_life*unit_time:.4f} s")
print(f"Lifetime, E-P {ep_life*unit_time:.4f} s")
print(f"  = {ep_life*unit_time/atomic_time:.3e} atomic units")
print(f"Lifetime, full {full['life']*unit_time:.4f} s")
print(f"  = {full['life']*unit_time/atomic_time:.3e} atomic units")
print(f"Lifetime, no liquid flow {no_flow['life']*unit_time:.4f} s")
print(f"E-P lifetime error {100*(ep_life/full['life']-1):.2f} %")

# Same bubble without surface tension: closed laws at finite e.
e = solubility * (1 - saturation)
plain_scale = unit_time / (2 * e)
plain_full = dissolve(solubility, saturation)["life"] * unit_time
plain_ep = fixed_sphere_law(solubility, saturation)[0] * unit_time
plain_law = plain_scale * (1 - moving_coefficient * np.sqrt(e))
print(f"No surface tension: e {e:.4f}, T0 {plain_scale:.4f} s")
print(f"  full {plain_full:.4f} s, E-P {plain_ep:.4f} s")
print(f"  first-order moving-boundary law {plain_law:.4f} s")

# Sizes of neglected effects; water properties are rough values.
# The flux increase from rise is the first-order value for a steady plume.
# This bubble dissolves before such a plume forms, so its increase is far less.
vapour = 3.2e3
dry_ratio = pressure / (pressure - vapour)
vapour_life, _ = fixed_sphere_law(solubility, saturation * dry_ratio,
                                  b * dry_ratio)
density, viscosity = 997.0, 0.89e-3
rise = 2 * radius0**2 * density * const.g / (9 * viscosity)
peclet = rise * radius0 / diffusivity
print(f"Vapour {vapour/1e3:.1f} kPa: E-P lifetime change "
      f"{100*(vapour_life/ep_life-1):.2f} %")
print(f"Density {density:.0f} kg/m3, viscosity {viscosity*1e3:.2f} mPa s")
print(f"Initial rigid-surface rise speed {rise*1e6:.1f} um/s")
print(f"Rise Peclet number (radius) {peclet:.3f}")
print(f"Steady-plume flux increase (not reached here) {50*peclet:.1f} %")

# Image sources for a sphere touching an impermeable plane.
source, position, total = 1.0, 0.0, 0.0
for _ in range(2000):
    previous = total
    total += source
    gap = 2 - position
    source, position = -source / gap, 1 / gap
wall_factor = (total + previous) / 2
assert abs(wall_factor - np.log(2)) < 1e-6
print(f"Wall-contact stationary flux factor {wall_factor:.4f}")
print("all assertions hold")
```

Printed output:

```
Fixed sphere: t D/R0^2, gradient ratio numerical, formula
    0.1 2.7839 2.7841
    1.0 1.5641 1.5642
   10.0 1.1784 1.1784
Small-e limits of (1-T/T0)/sqrt(e):
  moving 0.7979, E-P 1.2533
e, computed coefficient: moving boundary, E-P
  1e-02 0.7403 1.1507
  1e-03 0.7795 1.2193
  1e-04 0.7925 1.2424
e=1e-4: t/T0, transient part x 1000: full, memory law, E-P
  0.3 9.55 9.66 12.19
  0.6 1.94 2.07 6.51
  0.8 -2.79 -2.60 3.99
Small-e memory law changes sign at t/T0 = 0.6948
Flow shortening/(e T0), e=1e-3: 0.497
Initial radius 5.0 um
Diffusivity 2000 um2/s
Solubility ratio 0.016, saturation 0.20
Surface tension 72 mN/m, T 298.15 K
Ambient pressure 101.325 kPa
Initial Laplace pressure 28.80 kPa
Initial gas density 3.161e+07 per um3
Diffusion time R0^2/D 0.0125 s
Gas balance error -3.5e-07
At 0.1 s: E-P radius 4.112 um
  E-P stationary part of dR/dt -7.245 um/s
  E-P transient part of dR/dt -1.189 um/s
  E-P total dR/dt -8.434 um/s
  full radius 4.124 um
  full dR/dt -8.247 um/s
Lifetime, stationary law 0.4034 s
Lifetime, E-P 0.3460 s
  = 1.431e+16 atomic units
Lifetime, full 0.3563 s
  = 1.473e+16 atomic units
Lifetime, no liquid flow 0.3592 s
E-P lifetime error -2.88 %
No surface tension: e 0.0128, T0 0.4883 s
  full 0.4478 s, E-P 0.4254 s
  first-order moving-boundary law 0.4442 s
Vapour 3.2 kPa: E-P lifetime change 0.11 %
Density 997 kg/m3, viscosity 0.89 mPa s
Initial rigid-surface rise speed 61.0 um/s
Rise Peclet number (radius) 0.153
Steady-plume flux increase (not reached here) 7.6 %
Wall-contact stationary flux factor 0.6931
all assertions hold
```
